# Why Band-Gap Errors Need Not Cancel in Band Offsets: verification in Python

```python
# Result under test: for an interface A|B the band offsets (B minus A) are
#   VBO = dV + ev_B - ev_A ,  CBO = dV + ec_B - ec_A ,
# dV = electrostatic step (electron energy), ev/ec = bulk edges from the mean
# potential. Quasiparticle edge shifts change the offsets by their difference
# between B and A, even when the density, and hence dV, is unchanged.
# Model: planes with a valence-like (v) and a conduction-like (c) orbital,
# two electrons per plane, planar electrostatics, mirror-symmetric superlattice.
# Energies in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from pyscf import gto, scf, dft, cc

E2_EPS0 = sc.e / sc.epsilon_0 * 1e9              # e^2/eps0 in eV nm
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e9
spacing, area = 0.2, 0.2                         # nm, nm^2 per plane cell
U = E2_EPS0 * spacing / area
n_layer = {'A': 41, 'B': 21}
planes = ['A'] * n_layer['A'] + ['B'] * n_layer['B']
N = len(planes)
centre = {'A': n_layer['A'] // 2, 'B': n_layer['A'] + n_layer['B'] // 2}
mid = {'A': 0.0, 'B': 0.4}                       # mean orbital energy
half = {'A': 1.18, 'B': 3.75}                    # half orbital splitting
hyb = {'A': 0.12, 'B': 0.60}                     # v-c hopping between planes
hop = 0.5                                        # v-v and (minus) c-c hopping
hyb_cA_vB, hyb_vA_cB = 0.7, 0.4                  # v-c hopping at the interface
zero = {'A': (0.0, 0.0), 'B': (0.0, 0.0)}


def bulk_edges(m, orbital_shift=(0.0, 0.0)):
    c = np.cos(np.linspace(0, np.pi, 2001))
    h = np.zeros((c.size, 2, 2))
    h[:, 0, 0] = mid[m] - half[m] + orbital_shift[0] + 2 * hop * c
    h[:, 1, 1] = mid[m] + half[m] + orbital_shift[1] - 2 * hop * c
    h[:, 0, 1] = h[:, 1, 0] = 2 * hyb[m] * c
    e = np.linalg.eigvalsh(h)
    return np.array([e[:, 0].max(), e[:, 1].min()])


def hamiltonian(orbital_shift):
    h = np.zeros((2 * N, 2 * N))
    for i, m in enumerate(planes):
        h[2*i, 2*i] = mid[m] - half[m] + orbital_shift[m][0]
        h[2*i+1, 2*i+1] = mid[m] + half[m] + orbital_shift[m][1]
        j = (i + 1) % N
        if planes[j] == m:
            v_to_c = c_to_v = hyb[m]
        elif m == 'A':
            v_to_c, c_to_v = hyb_vA_cB, hyb_cA_vB
        else:
            v_to_c, c_to_v = hyb_cA_vB, hyb_vA_cB
        for a, b, t in ((2*i, 2*j, hop), (2*i+1, 2*j+1, -hop),
                        (2*i, 2*j+1, v_to_c), (2*i+1, 2*j, c_to_v)):
            h[a, b] += t
            h[b, a] += t
    return h


def density(vectors):
    return 2 * (vectors[:, :N]**2).sum(axis=1).reshape(N, 2).sum(axis=1)


lap = 2*np.eye(N) - np.roll(np.eye(N), 1, 0) - np.roll(np.eye(N), -1, 0)
kernel = U * (np.linalg.inv(lap + np.ones((N, N))/N) - np.ones((N, N))/N)


def self_consistent(h0):
    def solve(v):
        e, c = np.linalg.eigh(h0 + np.diag(np.repeat(v, 2)))
        return e, c, v - kernel @ (density(c) - 2)
    v = np.zeros(N)
    e, c, res = solve(v)
    for _ in range(60):
        if np.abs(res).max() < 1e-9:
            break
        c3 = c.reshape(N, 2, 2 * N)
        pair = np.einsum('iso,isa->ioa', c3[:, :, :N], c3[:, :, N:])
        pair = pair.reshape(N, -1)
        den = (e[:N, None] - e[None, N:]).ravel()
        chi = 4 * (pair / den) @ pair.T          # density response
        step = -np.linalg.solve(np.eye(N) - kernel @ chi, res)
        scale = 1.0
        while True:
            trial = solve(v + scale * step)
            if np.linalg.norm(trial[2]) < np.linalg.norm(res) or scale < 1e-3:
                break
            scale /= 2
        v = v + scale * step
        e, c, res = trial
    assert np.abs(res).max() < 1e-7
    assert e[N] - e[N-1] > 0.1
    return v, e, c


def supercell_edges(e, c):
    # edge states are recognised by their weight on the central plane
    out = {}
    for m in 'AB':
        w = (c[2*centre[m]:2*centre[m]+2]**2).sum(axis=0)
        inside = np.where(w > 0.5 / n_layer[m])[0]
        out[m] = np.array([e[inside[inside < N].max()],
                           e[inside[inside >= N].min()]])
    return out


def offsets(edges):
    return edges['B'] - edges['A']


h0 = hamiltonian(zero)
V, E, C = self_consistent(h0)
n_ks = density(C)
dV = V[centre['B']] - V[centre['A']]
index = np.arange(centre['A'], centre['B'] + 1)
dV_dipole = U * np.sum(index * (n_ks[index] - 2))
assert abs(dV - dV_dipole) < 1e-3
transfer = np.sum(n_ks[centre['A']:n_layer['A']] - 2)
bulk = {m: bulk_edges(m) for m in 'AB'}
off_ks = dV + offsets(bulk)
off_ks_cell = offsets(supercell_edges(E, C))
assert np.abs(off_ks - off_ks_cell).max() < 0.03  # confinement of edge states

H_ks = h0 + np.diag(np.repeat(V, 2))
P = C[:, :N] @ C[:, :N].T
Q = np.eye(2 * N) - P


def scissor(shift):
    dv = np.diag(np.repeat([shift[m][0] for m in planes], 2))
    dc = np.diag(np.repeat([shift[m][1] for m in planes], 2))
    e, c = np.linalg.eigh(H_ks + P @ dv @ P + Q @ dc @ Q)
    change = np.abs(density(c) - n_ks).max()
    assert change < 1e-8
    found = supercell_edges(e, c)
    rule = dV + offsets({m: bulk[m] + np.array(shift[m]) for m in 'AB'})
    assert np.abs(offsets(found) - rule).max() < 0.03
    return rule, offsets(found), found, change


qp = {'A': (-0.4, 0.2), 'B': (-2.2, 0.9)}
gap_shift = {m: qp[m][1] - qp[m][0] for m in 'AB'}
all_c = {m: (0.0, gap_shift[m]) for m in 'AB'}
equal = {'A': (-0.8, 0.8), 'B': (-0.8, 0.8)}
off_qp, off_qp_cell, edge_qp, dens_change = scissor(qp)
off_allc, off_allc_cell, edge_allc, _ = scissor(all_c)
off_equal, off_equal_cell, edge_equal, _ = scissor(equal)
for m in 'AB':                                    # same gaps, other offsets
    assert abs(np.diff(edge_qp[m])[0] - np.diff(edge_allc[m])[0]) < 0.03
assert abs(off_qp_cell[0] - off_allc_cell[0]) > 1.0
assert np.abs(off_equal_cell - off_ks_cell).max() < 1e-7

# A correction acting on orbitals mixes filled and empty states.
V2, E2, C2 = self_consistent(hamiltonian(qp))
dV2 = V2[centre['B']] - V2[centre['A']]
off_mix = dV2 + offsets({m: bulk_edges(m, qp[m]) for m in 'AB'})
off_mix_cell = offsets(supercell_edges(E2, C2))
assert np.abs(off_mix - off_mix_cell).max() < 0.03
assert abs(dV2 - dV) > 1e-3

# Tunnelling of an electron through the wide-gap layer.
mass, thick, kT = 0.5, 2.0, sc.k * 300 / sc.e
k2 = 2 * mass * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # per eV nm^2


def transmission(phi, d):
    k = np.sqrt(k2 * kT)
    sol = solve_ivp(lambda x, y: [y[1], k2 * (phi - kT) * y[0]], (d, 0),
                    [1 + 0j, 1j * k], method='DOP853', rtol=1e-10, atol=1e-12)
    a = (sol.y[0, -1] + sol.y[1, -1] / (1j * k)) / 2
    return 1 / abs(a)**2


def exponent(phi, drop=0.0, gap=np.inf):
    def kappa(x):
        b = phi - kT - drop * x / thick
        return np.sqrt(k2 * b * (1 - b / gap))
    return 2 * quad(kappa, 0, thick)[0]


phi_ks, phi_qp = off_ks[1], off_qp[1]
for phi in (phi_ks, phi_qp):
    slope = np.log(transmission(phi, thick) / transmission(phi, thick + 0.5))
    assert abs(slope / (exponent(phi) * 0.5 / thick) - 1) < 1e-4
ratio_exact = transmission(phi_ks, thick) / transmission(phi_qp, thick)
ratio_wkb = np.exp(exponent(phi_qp) - exponent(phi_ks))
drop = 0.5
ratio_field = np.exp(exponent(phi_qp, drop) - exponent(phi_ks, drop))
gap_ks = np.diff(bulk['B'])[0]
gap_qp = gap_ks + gap_shift['B']
ratio_franz = np.exp(exponent(phi_qp, gap=gap_qp) - exponent(phi_ks, gap=gap_ks))
eps_opt = 2.1
image = E2_EPS0 / (4 * np.pi) * np.log(2) / (eps_opt * thick)
thermal = k2 * kT * thick / np.sqrt(k2 * (phi_qp - kT))


# First-principles dipole layers: PBE against CCSD in the same basis.
def molecule(halogen, bond_nm, n_core):
    mol = gto.M(atom=f'Li 0 0 0; {halogen} 0 0 {bond_nm * 10}',
                basis='6-311++g**', verbose=0)
    z = mol.intor('int1e_r')[2]
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    ks = dft.RKS(mol)
    ks.xc = 'pbe'
    ks.kernel()
    hf = scf.RHF(mol).run()
    corr = cc.CCSD(hf, frozen=n_core).run()
    assert ks.converged and hf.converged and corr.converged
    dm = hf.mo_coeff @ corr.make_rdm1() @ hf.mo_coeff.T
    dip = [abs(nuclear - np.sum(d * z)) * BOHR for d in (ks.make_rdm1(), dm)]
    ip = np.min(np.atleast_1d(corr.ipccsd(nroots=3)[0])) * HARTREE
    attach = np.min(np.atleast_1d(corr.eaccsd(nroots=3)[0])) * HARTREE
    nocc = mol.nelectron // 2
    homo, lumo = ks.mo_energy[nocc-1:nocc+1] * HARTREE
    moments = []
    for field in (0.002, -0.002):
        pert = scf.RHF(mol)
        h_field = hf.get_hcore() + field * z
        pert.get_hcore = lambda *args, h=h_field: h
        pert.kernel()
        moments.append(-np.sum(pert.make_rdm1() * z))
    alpha = (moments[0] - moments[1]) / 0.004     # atomic units
    return dict(dip=dip, homo=homo, lumo=lumo, ip=ip, attach=attach,
                dv=-ip - homo, dc=attach - lumo, alpha=alpha)


layer_area = 1.0
g = np.arange(-200, 201)
r2 = (g[:, None]**2 + g[None, :]**2).astype(float)
lattice_sum = np.sum(r2[r2 > 0]**-1.5)
mols = {'LiF': molecule('F', 0.156, 2), 'LiCl': molecule('Cl', 0.202, 6)}
for r in mols.values():
    r['step'] = [E2_EPS0 * d / layer_area for d in r['dip']]
    r['err'] = r['step'][0] - r['step'][1]
    r['depol'] = r['alpha'] * lattice_sum * BOHR**3 / layer_area**1.5
    assert abs(r['err']) < 0.10 * r['step'][1]
    assert r['dv'] < -2 and r['dc'] > 0 and abs(r['err']) < 0.2 * abs(r['dv'])
    assert abs(r['dv'] + r['dc']) > 0.5 and 0 < r['depol'] < 0.1
assert abs(mols['LiF']['dv'] - mols['LiCl']['dv']) > 0.3

print(f'plane spacing {spacing} nm, cell area {area} nm^2; e^2/eps0 = {E2_EPS0:.3f} eV nm')
print(f'planes in A, B: {n_layer["A"]}, {n_layer["B"]}')
for m in 'AB':
    print(f'{m}: orbital mean {mid[m]}, half splitting {half[m]}, v-c hopping {hyb[m]} eV')
print(f'v-v hopping {hop} eV; interface hoppings cA-vB {hyb_cA_vB}, vA-cB {hyb_vA_cB} eV')
for m in 'AB':
    print(f'{m}: KS bulk edges v, c = {bulk[m][0]:.3f}, {bulk[m][1]:.3f} eV; gap {np.diff(bulk[m])[0]:.3f} eV')
    print(f'{m}: chosen shifts v, c = {qp[m][0]}, {qp[m][1]} eV; gap correction {gap_shift[m]:.2f} eV')
print(f'electrons gained by A side per interface cell: {transfer:.4f}')
print(f'step dV: Poisson {dV:.4f} eV, dipole sum {dV_dipole:.4f} eV')
print(f'step per 0.01 electron moved by one plane: {0.01 * U:.3f} eV')
for name, a, b in (('KS', off_ks, off_ks_cell), ('QP', off_qp, off_qp_cell),
                   ('gap correction all in c', off_allc, off_allc_cell),
                   ('equal shifts', off_equal, off_equal_cell),
                   ('mixing, self-consistent', off_mix, off_mix_cell)):
    print(f'{name}: VBO, CBO = {a[0]:.3f}, {a[1]:.3f} eV; supercell {b[0]:.3f}, {b[1]:.3f} eV')
print(f'QP minus KS: VBO {off_qp[0]-off_ks[0]:.3f} eV, CBO {off_qp[1]-off_ks[1]:.3f} eV')
print(f'equal shifts used: v, c = {equal["A"][0]}, {equal["A"][1]} eV')
print(f'largest density change under non-mixing correction: {dens_change:.1e} electrons')
print(f'mixing correction: new step {dV2:.4f} eV, change {dV2-dV:.4f} eV')
print(f'barrier thickness {thick} nm, mass {mass} m_e, kT at 300 K {kT:.4f} eV')
print(f'tunnelling exponent: KS {exponent(phi_ks):.2f}, QP {exponent(phi_qp):.2f}')
print(f'transmission ratio KS/QP: exponent only {ratio_wkb:.1f}, wave equation {ratio_exact:.1f}')
print(f'ratio with {drop} V drop ({drop/thick*10:.1f} MV/cm): {ratio_field:.1f}')
print(f'ratio with two-band decay in barrier: {ratio_franz:.1f}')
print(f'image lowering at mid-barrier, metal plates, eps {eps_opt}: {image:.3f} eV')
print(f'change of exponent per kT of electron energy: {thermal:.3f}')
for name, r in mols.items():
    print(f'{name}: dipole PBE {r["dip"][0]:.4f}, CCSD {r["dip"][1]:.4f} e nm')
    print(f'{name}: step at {layer_area} nm^2 PBE {r["step"][0]:.3f}, CCSD {r["step"][1]:.3f}, error {r["err"]:.3f} eV')
    print(f'{name}: PBE HOMO {r["homo"]:.3f}, LUMO {r["lumo"]:.3f} eV')
    print(f'{name}: EOM-CCSD removal level {-r["ip"]:.3f}, attachment level {r["attach"]:.3f} eV')
    print(f'{name}: level corrections v {r["dv"]:.3f}, c {r["dc"]:.3f} eV')
    print(f'{name}: neglected depolarization, fraction of step {r["depol"]:.3f}')
print(f'LiCl minus LiF: v correction {mols["LiCl"]["dv"]-mols["LiF"]["dv"]:.3f} eV, '
      f'c correction {mols["LiCl"]["dc"]-mols["LiF"]["dc"]:.3f} eV')
print(f'LiCl minus LiF: PBE step error {mols["LiCl"]["err"]-mols["LiF"]["err"]:.3f} eV')
print('verified')
```

Output:

```
plane spacing 0.2 nm, cell area 0.2 nm^2; e^2/eps0 = 18.095 eV nm
planes in A, B: 41, 21
A: orbital mean 0.0, half splitting 1.18, v-c hopping 0.12 eV
B: orbital mean 0.4, half splitting 3.75, v-c hopping 0.6 eV
v-v hopping 0.5 eV; interface hoppings cA-vB 0.7, vA-cB 0.4 eV
A: KS bulk edges v, c = -0.300, 0.300 eV; gap 0.600 eV
A: chosen shifts v, c = -0.4, 0.2 eV; gap correction 0.60 eV
B: KS bulk edges v, c = -2.600, 3.400 eV; gap 6.001 eV
B: chosen shifts v, c = -2.2, 0.9 eV; gap correction 3.10 eV
electrons gained by A side per interface cell: 0.0261
step dV: Poisson -0.5129 eV, dipole sum -0.5129 eV
step per 0.01 electron moved by one plane: 0.181 eV
KS: VBO, CBO = -2.813, 2.588 eV; supercell -2.817, 2.591 eV
QP: VBO, CBO = -4.613, 3.288 eV; supercell -4.617, 3.291 eV
gap correction all in c: VBO, CBO = -2.813, 5.088 eV; supercell -2.817, 5.091 eV
equal shifts: VBO, CBO = -2.813, 2.588 eV; supercell -2.817, 2.591 eV
mixing, self-consistent: VBO, CBO = -4.296, 3.559 eV; supercell -4.301, 3.564 eV
QP minus KS: VBO -1.800 eV, CBO 0.700 eV
equal shifts used: v, c = -0.8, 0.8 eV
largest density change under non-mixing correction: 4.2e-15 electrons
mixing correction: new step -0.2184 eV, change 0.2945 eV
barrier thickness 2.0 nm, mass 0.5 m_e, kT at 300 K 0.0259 eV
tunnelling exponent: KS 23.19, QP 26.17
transmission ratio KS/QP: exponent only 19.6, wave equation 24.9
ratio with 0.5 V drop (2.5 MV/cm): 22.6
ratio with two-band decay in barrier: 30.1
image lowering at mid-barrier, metal plates, eps 2.1: 0.238 eV
change of exponent per kT of electron energy: 0.104
LiF: dipole PBE 0.1279, CCSD 0.1332 e nm
LiF: step at 1.0 nm^2 PBE 2.313, CCSD 2.410, error -0.097 eV
LiF: PBE HOMO -6.157, LUMO -1.583 eV
LiF: EOM-CCSD removal level -11.213, attachment level -0.327 eV
LiF: level corrections v -5.056, c 1.256 eV
LiF: neglected depolarization, fraction of step 0.009
LiCl: dipole PBE 0.1447, CCSD 0.1488 e nm
LiCl: step at 1.0 nm^2 PBE 2.619, CCSD 2.692, error -0.073 eV
LiCl: PBE HOMO -5.898, LUMO -1.856 eV
LiCl: EOM-CCSD removal level -9.671, attachment level -0.537 eV
LiCl: level corrections v -3.772, c 1.319 eV
LiCl: neglected depolarization, fraction of step 0.030
LiCl minus LiF: v correction 1.284 eV, c correction 0.063 eV
LiCl minus LiF: PBE step error 0.024 eV
verified
```
